\section*{The energy of boron implanted as BF2+ from a plasma}

\section{The problem}

A silicon wafer is implanted from a BF$_3$ plasma. Between plasma and wafer lies a sheath across which the potential falls by $V_0=1\ \mathrm{kV}$. A singly charged BF$_2^+$ ion, made of one boron-11 and two fluorine-19 atoms, crosses the sheath without a collision, reaches the wafer intact and breaks up on impact. What kinetic energy does its boron atom carry at first contact with the surface?

Take the sheath as steady and the entry speed of the ion as negligible. The drop $V_0$ is measured from the sheath edge to the wafer. The atomic masses are $m_B=11.0093\ \mathrm{u}$ and $m_F=18.9984\ \mathrm{u}$; the mass of the missing electron is neglected. Formulas are in Gaussian units, with $e>0$ the elementary charge. The symbol $E$ denotes the electric field, counted positive towards the wafer, and $K$ denotes a kinetic energy.

\section{A tempting solution}

Boron gives up electrons more readily than fluorine, so let the positive charge of the ion sit on the boron atom, with the fluorine atoms neutral. The field then pulls on boron alone. Along the path $x$ from the sheath edge at $x=0$ to the wafer at $x=s$, it does the work
\begin{equation}
\int_0^s eE\,dx=eV_0=1000\ \mathrm{eV}.
\end{equation}
The fluorine atoms feel no field and gain nothing from it. The boron atom therefore arrives with 1000 eV, just as a bare B$^+$ ion would.

\section{Where it fails}

The integral is correct, and so is the statement that, for this placement of the charge, the field does work on boron alone. The fault is the step from the work of the field to the kinetic energy of boron. A change of kinetic energy equals the work of \emph{all} forces on the atom, and boron is also held by two bonds. As the field pulls it forward, it drags the fluorine atoms along, and they pull back.

To find how much the bonds take, let atom $i$ have mass $m_i$ and charge $q_i$, with $\sum_i q_i=e$. The charge need not sit on boron. The ion is a few tenths of a nanometre across, while the sheath will turn out to be millimetres thick, so all three atoms feel practically the same field. With $R_i$ the force of the other atoms on atom $i$ along the field,
\begin{equation}
m_i\frac{dv_i}{dt}=q_iE+R_i .
\label{eq:atom}
\end{equation}
The internal forces cancel in pairs, $\sum_iR_i=0$. Adding the three equations gives
\begin{equation}
M\frac{dv}{dt}=eE,\qquad M=m_B+2m_F,\qquad v=\frac1M\sum_i m_iv_i ,
\label{eq:cm}
\end{equation}
where $v$ is the velocity of the centre of mass.

As long as the ion holds together, the distances between its atoms stay bounded. The velocity of an atom relative to the centre of mass, averaged over a long time, is the change of its relative position divided by that time, and so tends to zero. Apart from internal vibration and rotation, each atom moves with the common velocity $v$. Setting $dv_i/dt=dv/dt=eE/M$ in Eq.~(\ref{eq:atom}) gives the mean bond force:
\begin{equation}
R_i=\left(\frac{m_i}{M}-\frac{q_i}{e}\right)eE .
\end{equation}
For the charge placement of the tempting solution, $q_B=e$, this becomes
\begin{equation}
R_B=\left(\frac{m_B}{M}-1\right)eE=-\frac{2m_F}{M}\,eE .
\end{equation}
The minus sign shows that the bonds hold boron back. Since $\int_0^sE\,dx=V_0$, their work on boron is
\begin{equation}
W_B=-\frac{2m_F}{M}\,eV_0=-2\times0.38767\times1000\ \mathrm{eV}\approx-775\ \mathrm{eV}.
\end{equation}
The tempting solution leaves out this term. The energy is not lost: the bonds hand it to the two fluorine atoms.

The bonds bear this load easily. The field at the wafer, found below, is about $4\times10^2\ \mathrm{V/mm}$. Over 0.1 nm, a length typical of a bond, its pull on one elementary charge does work of about $4\times10^{-5}\ \mathrm{eV}$, whereas a B--F bond costs several eV to break.

\section{The right solution}

Multiply Eq.~(\ref{eq:cm}) by $v=dx/dt$. The left side becomes the rate of change of $Mv^2/2$, and the right side becomes $eE\,dx/dt$. Integration from rest at the sheath edge to the wafer gives
\begin{equation}
\frac12Mv_0^2=eV_0,\qquad v_0=\sqrt{\frac{2eV_0}{M}} ,
\label{eq:speed}
\end{equation}
where $v_0$ is the impact speed. The shape of $E(x)$ has dropped out; only the total drop matters. Without internal motion, the boron atom has this same speed, so
\begin{equation}
K_B=\frac12m_Bv_0^2=\frac{m_B}{M}\,\frac12Mv_0^2
=\frac{m_B}{m_B+2m_F}\,eV_0 .
\label{eq:result}
\end{equation}

The ion mass is $11.0093+2\times18.9984=49.0061\ \mathrm{u}$, and the impact speed is $6.28\times10^6\ \mathrm{cm/s}$. The boron energy is
\begin{equation}
K_B=\frac{11.0093}{49.0061}\times1000\ \mathrm{eV}
=0.22465\times1000\ \mathrm{eV}\approx225\ \mathrm{eV},
\end{equation}
or $3.60\times10^{-10}\ \mathrm{erg}$. Each fluorine atom carries $0.38767\times1000\ \mathrm{eV}\approx388\ \mathrm{eV}$. Before rounding, the three energies add up to 1000 eV, as they must.

Two limits make the formula plausible. If the partners of boron were very light, $m_F\to0$, boron would keep the whole $eV_0$. If they were very heavy, it would keep almost nothing, because a slow ion gives a light passenger little energy. An equal split into thirds would require three equal masses.

The role of the bonds can be seen in a numerical model. Three atoms F--B--F are placed in a line along the field and joined by springs of stiffness $10^6\,eV_0/s^2$. These are much softer than real bonds, but the chain still vibrates many times during the crossing. The field grows as $x^{1/3}$, the form appropriate to the sheath derived below, and the ion enters with 1.5 eV. Newton's equations are stepped forward in time until the charged atom lands. With the charge on boron, boron arrives with 225.0 eV; with the charge on an end fluorine, it again arrives with 225.0 eV. Equation~(\ref{eq:result}), with the entry energy added to $eV_0$, gives 225.0 eV as well. If the springs are removed and the charge is left on boron, boron arrives with about 1000 eV. The tempting solution thus describes an ion that has already come apart at the sheath edge.

\section{If the ion breaks up on the way}

The two answers are the ends of one family. Suppose that the ion falls through a fraction $f$ of the drop and then breaks up, and neglect the energy exchanged in the breakup itself. Up to that point boron has received its mass share, $(m_B/M)feV_0$. If it leaves as B$^+$, it collects the whole of the remaining energy $(1-f)eV_0$:
\begin{equation}
K_{B^+}(f)=\frac{m_B}{M}feV_0+(1-f)eV_0
=eV_0\left[1-\frac{2m_F}{M}f\right].
\end{equation}
The last form uses $1-m_B/M=2m_F/M$. At $f=1$ this is Eq.~(\ref{eq:result}); at $f=0$ it is the tempting answer. If boron leaves as a neutral atom instead, it gains nothing more and arrives with
\begin{equation}
K_{B^0}(f)=\frac{m_B}{M}feV_0 .
\end{equation}
For breakup halfway down the potential, $f=1/2$, the two energies are $112+500=612\ \mathrm{eV}$ and $112\ \mathrm{eV}$. The condition that the ion reaches the wafer intact is therefore essential. It must be asked whether the sheath is thin enough for collisions to be rare.

\section{Is the sheath collisionless?}

The thickness $s$ follows from the space charge of the ions. Take a sheath free of electrons, with ions starting from rest and with zero field at its edge. If $\rho$ is the charge density, the current density $J=\rho v$ is the same at every $x$ in steady flow. Gauss's law reads $dE/dx=4\pi\rho$, so an ion moving at speed $v$ sees the field grow at the rate
\begin{equation}
\frac{dE}{dt}=v\frac{dE}{dx}=4\pi\rho v=4\pi J .
\end{equation}
Hence $E=4\pi Jt$ along its path. Integrating $M\,dv/dt=eE$ once and then again gives
\begin{equation}
v=\frac{2\pi eJ}{M}t^2,\qquad x=\frac{2\pi eJ}{3M}t^3 .
\end{equation}
The field is proportional to $t$, and $x$ to $t^3$, so $E\propto x^{1/3}$. At the wafer, after the transit time $\tau$, these relations give
\begin{equation}
s=\frac{v_0\tau}{3},\qquad \tau^2=\frac{Mv_0}{2\pi eJ},\qquad
s^2=\frac{v_0^2\tau^2}{9}=\frac{Mv_0^3}{18\pi eJ}.
\label{eq:s2}
\end{equation}
The force at the wafer is $M\,dv/dt=2Mv_0/\tau=2Mv_0^2/(3s)$. With $Mv_0^2=2eV_0$, the field there is $4V_0/(3s)$.

The plasma supplies the current $J=en_su_B$. Here $n_s$ is the ion density at the sheath edge, $u_B=\sqrt{T_e/M}$ is the Bohm speed, and $T_e$ is the electron temperature in energy units. The Debye length $\lambda_D$ at the edge is defined by $\lambda_D^2=T_e/(4\pi n_se^2)$, so that $1/(n_se^2)=4\pi\lambda_D^2/T_e$. Inserting both in Eq.~(\ref{eq:s2}), and then using $T_e=Mu_B^2$, gives
\begin{equation}
s^2=\frac{Mv_0^3}{18\pi e^2n_su_B}
=\frac{2\lambda_D^2}{9}\,\frac{Mv_0^3}{T_eu_B}
=\frac{2\lambda_D^2}{9}\left(\frac{v_0}{u_B}\right)^3 .
\end{equation}
Since $v_0/u_B=(2eV_0/T_e)^{1/2}$, the thickness is
\begin{equation}
s=\frac{\sqrt2}{3}\lambda_D\left(\frac{2eV_0}{T_e}\right)^{3/4}.
\end{equation}

Rough typical values for plasma doping are $T_e=3\ \mathrm{eV}$ and $n_s=5\times10^{10}\ \mathrm{cm^{-3}}$. They give $\lambda_D=0.0576\ \mathrm{mm}$ and
\begin{equation}
s=0.471\times0.0576\ \mathrm{mm}\times(2000/3)^{3/4}\approx3.56\ \mathrm{mm}.
\end{equation}
The transit time is $3s/v_0=0.17\ \mu\mathrm{s}$. Starting the ions at the Bohm speed instead of from rest, and integrating Poisson's equation numerically, raises the thickness to 3.77 mm, or by about 6 percent. Electrons near the sheath edge, left out here, would thicken it somewhat further, so the collision estimate below is slightly low.

At a gas pressure of 2 mTorr and 300 K, the gas density is $6.44\times10^{13}\ \mathrm{cm^{-3}}$. With a rough collision cross-section of $5\times10^{-15}\ \mathrm{cm^2}$, the mean free path is $\lambda=31.1\ \mathrm{mm}$. The fraction of ions that collide in the sheath is
\begin{equation}
1-e^{-s/\lambda}=1-e^{-3.56/31.1}\approx11\ \text{percent}.
\end{equation}
About nine ions in ten cross as the problem assumes. The others may be deflected, lose energy or break up on the way. Since $s/\lambda$ is proportional to pressure when the plasma and the drop are held fixed, the assumption weakens as the pressure rises. At 10 mTorr the same estimate gives a mean free path of 6.2 mm, and about 44 percent of the ions collide; the result then no longer describes nearly all of them.

\section{How sharp is the energy?}

Equation~(\ref{eq:result}) uses the velocity common to the atoms. Vibration of boron against the two fluorine atoms adds an internal velocity $\mathbf u$ to that of the boron atom. Let $\varepsilon=m_Bu^2/2$ be the corresponding energy in the frame of the ion, and $\theta$ the angle between $\mathbf u$ and the flight direction. If the bonds were cut suddenly and at no energy cost, boron would fly on with
\begin{align}
K&=\frac{m_B}{2}\left|\mathbf v_0+\mathbf u\right|^2
=\frac{m_B}{2}\left(v_0^2+u^2+2v_0u\cos\theta\right)\nonumber\\
&=K_B+\varepsilon+2\sqrt{K_B\varepsilon}\,\cos\theta .
\end{align}
The cross term follows from $v_0=\sqrt{2K_B/m_B}$ and $u=\sqrt{2\varepsilon/m_B}$, whose product is $2\sqrt{K_B\varepsilon}/m_B$. For random directions, the mean of $\cos\theta$ is zero and that of $\cos^2\theta$ is $1/3$. The mean energy is therefore $K_B+\varepsilon$, and the root-mean-square spread about it is $2\sqrt{K_B\varepsilon/3}$.

Because the spread grows as $\sqrt\varepsilon$, a small internal energy has a visible effect. For a chosen value $\varepsilon=0.1\ \mathrm{eV}$, the spread is 5.5 eV and the energies run from 215 to 234 eV. For $\varepsilon=1\ \mathrm{eV}$, the spread is 17 eV and the range is 196 to 256 eV, although the mean has risen by just 1 eV. The value 225 eV is thus the centre of a distribution.

Real bonds are not cut for free. At roughly 7 eV per bond, breaking both costs about 14 eV, which is 6 percent of the boron energy. How the fragments and the surface share that cost depends on the details of the impact, so 14 eV is a scale and not a correction to be subtracted. This is why the question asks for the energy at first contact.

\section{Comparison with a real implanter}

The smaller corrections shift the energy by a few eV at most:
\begin{itemize}
\item Ions enter the sheath at the Bohm speed, with energy $Mu_B^2/2=T_e/2=1.5\ \mathrm{eV}$. The boron share is 0.34 eV.
\item If 1 kV is the wafer bias relative to a grounded chamber, the plasma potential, roughly 15 V, adds to the drop. Boron gains $0.22465\times15\approx3.4\ \mathrm{eV}$. That drop is counted from the bulk plasma, so the entry energy is already included in it.
\item Near a conducting surface, the ion is attracted by its image with force $e^2/(2z)^2$ at distance $z$. Down to a rough neutralisation distance $d=0.3\ \mathrm{nm}$, the work is $e^2/(4d)=1.2\ \mathrm{eV}$. The mass share of boron would be 0.27 eV, but this last stretch is so short that the bonds may not have time to share the pull.
\end{itemize}

The bias is also pulsed. While the sheath opens, the potential changes with time and an ion need not receive the full $eV_0$. The ions initially within a distance $s$ of the wafer number about $n_ss$ per unit area, and a pulse of length $t_p$ then brings about $n_su_Bt_p$ more. With $u_B=2.43\times10^5\ \mathrm{cm/s}$ and a rough pulse length of $20\ \mu\mathrm{s}$, the affected share is
\begin{equation}
\frac{s}{s+u_Bt_p}=\frac{0.356}{0.356+4.86}\approx7\ \text{percent}.
\end{equation}

A far larger shift arises when the arriving ion is not BF$_2^+$. A BF$_3$ plasma contains several ion species, and plasma implantation does not sort them by mass before they reach the wafer. At the same 1 kV drop, Eq.~(\ref{eq:result}) with the appropriate ion mass gives boron-11 an energy of 367 eV from BF$^+$ and 1000 eV from B$^+$. A boron-10 atom in BF$_2^+$ arrives with 209 eV. A bias can therefore be read as a boron energy only when the ion species is known. In the other direction, giving boron-11 an energy of 1 keV by way of intact BF$_2^+$ requires a drop of $1/0.22465=4.45\ \mathrm{kV}$.
